# The Current Peak after a Voltage Step onto a Trap-Free Insulator: a numerical check

```python
# Result under test: a voltage step V on an empty, trap-free insulator of
# thickness L with an unlimited injector (zero contact field), no diffusion,
# gives a current whose global maximum is at 2(1-exp(-1/2)) L^2/(mu V).
# Scaled symbols: tau = t mu V/L^2, x in L, field e in V/L,
# current j in eps mu V^2/L^3, charge per area in eps V/L,
# theta = kT/(qV) measures diffusion.
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------- derived formulas ----------
tau1 = 2 * (1 - np.exp(-0.5))
j_peak = np.e / 2
c_fan = np.exp(-0.5) / tau1
tau_min = tau1 * np.exp(2 * c_fan - 1)
j_min = 2 / tau_min**2


def inverse_field(tau):
    return tau * (c_fan - 0.5 * np.log(tau / tau1))


def j_formula(tau):
    tau = np.asarray(tau, dtype=float)
    before = 0.5 / (1 - np.minimum(tau, tau1) / 2)**2
    after = 0.5 / inverse_field(np.maximum(tau, tau1))**2
    return np.where(tau <= tau1, before, after)


# Tail of the fan: a carrier that starts with zero field at tau = 0.
def tail_motion(tau, y):
    return [y[1], float(j_formula(tau))]


def tail_arrives(tau, y):
    return y[0] - 1


tail_arrives.terminal = True
start_tail = [1 - tau1, np.exp(0.5) - 1]
tail = solve_ivp(tail_motion, (tau1, 2.5), start_tail, events=tail_arrives,
                 rtol=1e-10, atol=1e-12)
tau2 = tail.t_events[0][0]
a, b, c = j_min / 2, start_tail[1], start_tail[0] - 1
tau2_bound = tau1 + (-b + np.sqrt(b * b - 4 * a * c)) / (2 * a)
tau_return = brentq(lambda s: inverse_field(s) - np.exp(-0.5), tau_min, 3)
assert tau_min < tau2 <= tau2_bound < tau_return


# ---------- independent simulation with discrete charge sheets ----------
def sheet_simulation(n0=2000, dt=2.5e-4, t_end=6.0, t_snap=0.5):
    d = 1 / n0
    steps = int(round(t_end / dt))
    snap_step = int(round(t_snap / dt))
    x = np.zeros(n0)                     # leading sheet first
    current, charge = np.empty(steps), np.empty(steps)
    collected, tail_time, snap = 0, None, None
    for k in range(steps):
        contact_field = 1 - d * np.sum(1 - x)
        new = int(np.floor(contact_field / d + 0.5))
        if new > 0:                      # emit until contact field vanishes
            x = np.concatenate((x, np.zeros(new)))
            contact_field -= new * d
        field = contact_field + d * (len(x) - 0.5 - np.arange(len(x)))
        current[k] = d * field.sum()
        charge[k] = d * len(x)
        if k == snap_step:
            snap = (x[0], field[0], d * (n0 - 1) / (x[0] - x[n0 - 1]))
        x = x + dt * field
        out = np.count_nonzero(x >= 1)
        x = x[out:]
        collected += out
        if tail_time is None and collected >= n0:
            tail_time = (k + 1) * dt
    return np.arange(steps) * dt, current, charge, tail_time, snap


ts, js, charge, tail_sim, snap = sheet_simulation()
peak_index = int(np.argmax(js))
tau_peak_sim, j_peak_sim = ts[peak_index], js[peak_index]
# Tolerances: sheet charge 5e-4 and time step 2.5e-4 give errors of order 1e-3.
assert abs(tau_peak_sim - tau1) < 5e-3
assert abs(j_peak_sim - j_peak) < 1e-2
in_fan = ts < tau2 - 0.01
curve_error = np.max(np.abs(js[in_fan] - j_formula(ts[in_fan])))
assert curve_error < 1e-2
assert abs(snap[0] + 2 * np.log(1 - 0.25)) < 3e-3
assert abs(snap[1] - 1 / (1 - 0.25)) < 3e-3
assert abs(snap[2] - 1 / 0.5) < 1e-2
charge_peak = np.interp(tau1, ts, charge)
assert abs(charge_peak - np.exp(0.5)) < 5e-3
assert abs(tail_sim - tau2) < 5e-3
later_max = js[ts > tau2].max()
assert later_max < j_peak - 0.1
j_late = js[ts > 5.5].mean()
assert abs(j_late - 9 / 8) < 5e-3

slope_left = np.exp(1.5) / 2
slope_right = np.exp(1.5) / 2 - np.e / tau1


def fitted_slope(lo, hi):
    sel = (ts > tau1 + lo) & (ts < tau1 + hi)
    return np.polyfit(ts[sel] - tau1, js[sel], 2)[1]


slope_left_sim = fitted_slope(-0.15, -0.01)
slope_right_sim = fitted_slope(0.01, 0.15)
assert abs(slope_left_sim - slope_left) < 0.08
assert abs(slope_right_sim - slope_right) < 0.08

# Flight inequality: (int j)^2/2 <= max(j) * int (T-s) j ds, any positive j.
rng = np.random.default_rng(4)
ds = 1 / 200
time_left = 1 - (np.arange(200) + 0.5) * ds
worst_ratio = 0.0
for trial in range(400):
    trial_j = rng.random(200)**rng.uniform(0.1, 20)
    if trial % 2:
        trial_j = np.sort(trial_j)       # late-loaded currents come closest
    left = (trial_j.sum() * ds)**2 / 2
    right = trial_j.max() * np.sum(time_left * trial_j) * ds
    worst_ratio = max(worst_ratio, left / right)
assert worst_ratio <= 1 + 1e-12


# ---------- drift and diffusion together ----------
# de/dtau = j - e de/dx + theta d2e/dx2, integral of e over x fixed at 1.
def drift_diffusion(theta, rho_contact=1000.0, dt=1e-3, t_end=1.2):
    near = np.geomspace(1e-3, 2.1e-2, 80) - 1e-3
    x = np.concatenate((near, np.linspace(near[-1], 1, 1400)[1:]))
    h, n = np.diff(x), len(x)
    hm, hp = h[:-1], h[1:]
    span = hm + hp
    weight = np.zeros(n)
    weight[:-1] += h / 2
    weight[1:] += h / 2

    def flux_and_jacobian(E):
        rho = np.diff(E) / h
        slope = (E[2:] - E[:-2]) / span
        F, ab = np.empty(n), np.zeros((3, n))
        F[1:-1] = E[1:-1] * slope - 2 * theta * np.diff(rho) / span
        F[0] = (E[0] * rho_contact
                - 2 * theta * (rho[0] - rho_contact) / h[0])
        F[-1] = E[-1] * rho[-1]
        ab[1, 1:-1] = slope + 2 * theta / span * (1 / hp + 1 / hm)
        ab[0, 2:] = E[1:-1] / span - 2 * theta / (span * hp)
        ab[2, :-2] = -E[1:-1] / span - 2 * theta / (span * hm)
        ab[1, 0] = rho_contact + 2 * theta / h[0]**2
        ab[0, 1] = -2 * theta / h[0]**2
        ab[1, -1] = rho[-1] + E[-1] / h[-1]
        ab[2, -2] = -E[-1] / h[-1]
        return F, ab

    def implicit_step(base, step, E, j):
        for _ in range(40):
            F, ab = flux_and_jacobian(E)
            residual = E - base - step * (j - F)
            ab *= step
            ab[1] += 1
            rhs = np.column_stack((residual, np.full(n, step)))
            sol = solve_banded((1, 1), ab, rhs)
            dj = ((1 - weight @ E + weight @ sol[:, 0])
                  / (weight @ sol[:, 1]))
            dE = -sol[:, 0] + dj * sol[:, 1]
            E, j = E + dE, j + dj
            if np.max(np.abs(dE)) < 1e-8:
                return E, j
        raise RuntimeError("Newton iteration did not converge")

    old, now, j = np.ones(n), np.ones(n), 0.5
    for _ in range(50):
        now, j = implicit_step(now, dt / 50, now, j)
    times, currents = [dt], [j]
    for k in range(2, int(round(t_end / dt)) + 1):
        new, j = implicit_step((4 * now - old) / 3, 2 * dt / 3, now, j)
        old, now = now, new
        times.append(k * dt)
        currents.append(j)
    times, currents = np.array(times), np.array(currents)
    sel = times > 0.2
    times, currents = times[sel], currents[sel]
    best = int(np.argmax(currents))
    gap = np.max(np.abs(currents - j_formula(times)))
    return times[best], currents[best], gap


# ---------- example: rough typical values for an alpha-NPD film ----------
T = 300.0                  # K
L = 5e-4                   # cm
V = 50.0                   # V
mu = 5e-4                  # cm2/Vs
eps = 3.0 * epsilon_0 / 100    # F/cm
thermal_voltage = kB * T / q
theta = thermal_voltage / V
t0 = L**2 / (mu * V)
j_unit = eps * mu * V**2 / L**3
field = V / L

tau_diff, j_diff, gap = drift_diffusion(theta)
_, _, gap_4 = drift_diffusion(4 * theta)
assert abs(tau_diff - tau1) < 0.05
assert gap < gap_4


# Mobility growing as exp(beta sqrt(E)); time unit uses mobility at V/L.
def arrival_with_field_mobility(strength):
    def mob(e):
        return np.exp(strength * (np.sqrt(e) - 1))

    def rhs(t, y):
        e, position, integral = y
        return [integral, mob(e) * e, mob(e) * e * integral]

    def hit(t, y):
        return y[1] - 1

    hit.terminal = True
    first = quad(lambda e: mob(e) * e, 0, 1)[0]
    run = solve_ivp(rhs, (0, 1.5), [1, 0, first], events=hit,
                    rtol=1e-9, atol=1e-11)
    return run.t_events[0][0]


assert abs(arrival_with_field_mobility(0.0) - tau1) < 1e-6
beta = 1e-3                # (cm/V)^(1/2), rough
tau_field = arrival_with_field_mobility(beta * np.sqrt(field))

area, resistance = 0.04, 100.0           # cm2, ohm
rc = resistance * eps * area / L
series_drop = resistance * area * j_peak * j_unit
heat_capacity = 1.5                      # J/(cm3 K), rough
heating = j_peak * j_unit * V * tau1 * t0 / (heat_capacity * L)
density = np.exp(0.5) * eps * V / (q * L**2)
site_density = 1e21                      # cm^-3, rough


def barrier_limit(mobility, sites, applied_field, needed_current):
    supply = q * mobility * sites * applied_field
    return thermal_voltage * np.log(supply / needed_current)


barrier = barrier_limit(mu, site_density, field, j_peak * j_unit)

# ---------- contrast: rough assumed values for an HfO2 gate film ----------
Lg, Vg, mug, epsg = 1e-6, 1.0, 1.0, 20 * epsilon_0 / 100
sites_g, area_g, res_g = 1e20, 1e-6, 50.0
t0g = Lg**2 / (mug * Vg)
jg = j_peak * epsg * mug * Vg**2 / Lg**3
density_g = np.exp(0.5) * epsg * Vg / (q * Lg**2)
barrier_g = barrier_limit(mug, sites_g, Vg / Lg, jg)
rc_g = res_g * epsg * area_g / Lg

print("SCALED RESULTS (time in t0, current in eps mu V^2/L^3)")
print(f"peak time: formula {tau1:.5f}, sheets {tau_peak_sim:.4f}")
print(f"peak current: formula {j_peak:.4f}, sheets {j_peak_sim:.4f}")
print(f"peak / steady current: {j_peak / (9 / 8):.4f}")
print(f"initial / steady current: {0.5 / (9 / 8):.4f}")
print(f"slope before peak: formula {slope_left:.3f},"
      f" sheets {slope_left_sim:.3f}")
print(f"slope after peak: formula {slope_right:.3f},"
      f" sheets {slope_right_sim:.3f}")
print(f"constant c: {c_fan:.4f}")
print(f"minimum: time {tau_min:.4f}, current {j_min:.4f}")
print(f"fan tail arrival: formula {tau2:.4f}, sheets {tail_sim:.4f}")
print(f"upper bound on tail arrival: {tau2_bound:.4f}")
print(f"fan formula would regain peak at: {tau_return:.4f}")
print(f"largest sheet current after tail arrival: {later_max:.4f}")
print(f"late sheet current: {j_late:.4f} (9/8 = {9 / 8:.4f})")
print(f"largest curve error up to tail arrival: {curve_error:.4f}")
print(f"sheets at time 0.5: front {snap[0]:.4f}, field {snap[1]:.4f},"
      f" fan density {snap[2]:.4f}")
print(f"injected charge at peak, sheets: {charge_peak:.4f} eps V/L")
print(f"flight inequality, largest left/right: {worst_ratio:.4f}")
print("ALPHA-NPD FILM (rough typical values)")
print(f"L = {L * 1e4:.1f} um, V = {V:.0f} V, T = {T:.0f} K")
print(f"mobility = {mu:.1e} cm2/Vs, eps_r = {eps * 100 / epsilon_0:.1f}")
print(f"mean field = {field / 1e6:.3f} MV/cm")
print(f"field at collector at peak = {np.exp(0.5) * field / 1e6:.3f} MV/cm")
print(f"t0 = {t0 * 1e6:.3f} us, peak time = {tau1 * t0 * 1e6:.3f} us")
print(f"current unit = {j_unit * 1e3:.3f} mA/cm2")
print(f"initial current = {0.5 * j_unit * 1e3:.3f} mA/cm2")
print(f"peak current = {j_peak * j_unit * 1e3:.3f} mA/cm2")
print(f"steady current = {9 / 8 * j_unit * 1e3:.3f} mA/cm2")
print("NEGLECTED EFFECTS IN THIS FILM")
print(f"kT/(qV) = {theta:.2e}")
print(f"with diffusion: peak time {tau_diff:.3f} t0, current {j_diff:.3f}")
print(f"largest curve change: {gap:.3f}; at 4 times kT/(qV): {gap_4:.3f}")
print(f"field-dependent mobility, beta = {beta:.1e} (cm/V)^0.5:"
      f" arrival {tau_field:.3f} t0")
print(f"circuit: {resistance:.0f} ohm, {area:.2f} cm2,"
      f" RC = {rc * 1e9:.2f} ns")
print(f"series voltage drop at peak = {series_drop * 1e3:.1f} mV")
print(f"heating up to peak, upper bound = {heating * 1e3:.2f} mK")
print(f"mean injected density at peak = {density:.2e} cm^-3")
print(f"assumed site density = {site_density:.0e} cm^-3")
print(f"contact barrier must stay below about {barrier:.2f} eV")
print("HFO2 GATE FILM (rough assumed values)")
print(f"L = {Lg * 1e7:.0f} nm, V = {Vg:.0f} V, mobility = {mug:.0f} cm2/Vs,"
      f" eps_r = {epsg * 100 / epsilon_0:.0f}")
print(f"t0 = {t0g * 1e12:.2f} ps, peak time = {tau1 * t0g * 1e12:.2f} ps")
print(f"peak current required = {jg:.2e} A/cm2")
print(f"RC with {res_g:.0f} ohm and {area_g * 1e8:.0f} um2"
      f" = {rc_g * 1e12:.1f} ps")
print(f"mean injected density at peak = {density_g:.2e} cm^-3")
print(f"assumed band-state density = {sites_g:.0e} cm^-3")
print(f"contact barrier must stay below about {barrier_g:.2f} eV")
print(f"kT/(qV) = {thermal_voltage / Vg:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
SCALED RESULTS (time in t0, current in eps mu V^2/L^3)
peak time: formula 0.78694, sheets 0.7870
peak current: formula 1.3591, sheets 1.3590
peak / steady current: 1.2081
initial / steady current: 0.4444
slope before peak: formula 2.241, sheets 2.200
slope after peak: formula -1.213, sheets -1.180
constant c: 0.7707
minimum: time 1.3524, current 1.0935
fan tail arrival: formula 1.5138, sheets 1.5140
upper bound on tail arrival: 1.5321
fan formula would regain peak at: 2.0112
largest sheet current after tail arrival: 1.1337
late sheet current: 1.1249 (9/8 = 1.1250)
largest curve error up to tail arrival: 0.0005
sheets at time 0.5: front 0.5752, field 1.3330, fan density 2.0000
injected charge at peak, sheets: 1.6485 eps V/L
flight inequality, largest left/right: 0.8402
ALPHA-NPD FILM (rough typical values)
L = 5.0 um, V = 50 V, T = 300 K
mobility = 5.0e-04 cm2/Vs, eps_r = 3.0
mean field = 0.100 MV/cm
field at collector at peak = 0.165 MV/cm
t0 = 10.000 us, peak time = 7.869 us
current unit = 2.656 mA/cm2
initial current = 1.328 mA/cm2
peak current = 3.610 mA/cm2
steady current = 2.988 mA/cm2
NEGLECTED EFFECTS IN THIS FILM
kT/(qV) = 5.17e-04
with diffusion: peak time 0.781 t0, current 1.373
largest curve change: 0.071; at 4 times kT/(qV): 0.199
field-dependent mobility, beta = 1.0e-03 (cm/V)^0.5: arrival 0.770 t0
circuit: 100 ohm, 0.04 cm2, RC = 2.13 ns
series voltage drop at peak = 14.4 mV
heating up to peak, upper bound = 1.89 mK
mean injected density at peak = 5.47e+14 cm^-3
assumed site density = 1e+21 cm^-3
contact barrier must stay below about 0.38 eV
HFO2 GATE FILM (rough assumed values)
L = 10 nm, V = 1 V, mobility = 1 cm2/Vs, eps_r = 20
t0 = 1.00 ps, peak time = 0.79 ps
peak current required = 2.41e+06 A/cm2
RC with 50 ohm and 100 um2 = 88.5 ps
mean injected density at peak = 1.82e+19 cm^-3
assumed band-state density = 1e+20 cm^-3
contact barrier must stay below about 0.05 eV
kT/(qV) = 0.0259
ALL CHECKS PASSED
```
